# Momentum-Conserving Collisions and the Compensation Condition for Steady Current: a program that tests the result

```python
# Result under test: with collisions that conserve total crystal momentum, the
# linear steady equation  L chi = w v  (unit force) is solvable only if
#   <hbar k | v> = n_e - n_h = 0,
# and electrons and holes must also exchange momentum.
# Symbols: f Fermi function, w = -df/d(energy), v band velocity, chi response,
# n_e, n_h electron and hole sheet densities, gamma momentum-loss rate,
# conductance = e^2 X, Drude weight = e^2 D.
# Internal units: meV, nm, ps. Hole-band states are treated as electron states.
# Collisions: golden rule, statically screened Coulomb, no exchange,
# energy delta function replaced by a narrow Gaussian.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1e-3 * sc.e
HBAR = sc.hbar / (MEV * 1e-12)
M0 = sc.m_e / (MEV * 1e-24 / 1e-18)
KB = sc.k / MEV
COUL = sc.e**2 / (4 * np.pi * sc.epsilon_0) / (MEV * 1e-9)
SIEMENS = sc.e**2 / (MEV * 1e-12)      # e^2/(meV ps) in siemens
MOB = 10.0                             # e nm^2/(meV ps) in cm^2/(V s)

# ---- warped, anisotropic pockets: overlaps by direct quadrature ----
h = 0.05
axis = np.arange(-140, 141) * h
kx, ky = np.meshgrid(axis, axis, indexing="ij")
k2 = kx**2 + ky**2
temp, mu_w = 0.3, 0.5
en_e = k2/2 + 0.2*kx*ky + 0.15*(kx**3 - 3*kx*ky**2) + 0.1*k2**2
vel_e = (kx + 0.2*ky + 0.45*(kx**2 - ky**2) + 0.4*k2*kx,
         ky + 0.2*kx - 0.9*kx*ky + 0.4*k2*ky)
en_h = 1.2 - (0.4*kx**2 + 0.9*ky**2 + 0.05*k2**2)
vel_h = (-(0.8*kx + 0.2*k2*kx), -(1.8*ky + 0.2*k2*ky))
warp_err = 0.0
warp_n = []
for en, vel, sign in ((en_e, vel_e, 1), (en_h, vel_h, -1)):
    x = (en - mu_w) / temp
    weight = expit(x) * expit(-x) / temp
    count = np.sum(expit(-sign * x)) * h * h
    warp_n.append(count)
    tensor = np.array([[np.sum(weight*k*v) for v in vel] for k in (kx, ky)])*h*h
    warp_err = max(warp_err, np.abs(tensor - sign*count*np.eye(2)).max())
    for v in vel:                       # number and energy never obstruct
        assert abs(np.sum(weight * v)) * h * h < 1e-6
        assert abs(np.sum(weight * en * v)) * h * h < 1e-6
assert warp_err < 1e-6

# ---- two-dimensional semimetal: round model parameters ----
T = 100.0
kT = KB * T
m_e, m_h = 0.05 * M0, 0.10 * M0
overlap, kappa, lattice = 10.0, 12.0, 0.6
SPIN = 2
CUT = 13 * kT                           # kinetic-energy cutoff of the k grid


def densities(mu, t=kT):
    pre = SPIN * t / (2 * np.pi * HBAR**2)
    return (pre * m_e * np.log1p(np.exp(mu / t)),
            pre * m_h * np.log1p(np.exp((overlap - mu) / t)))


def find_mu(imbalance, t=kT):
    def miss(mu):
        a, b = densities(mu, t)
        return a - b - imbalance * (a + b)
    return brentq(miss, -100.0, 100.0, xtol=1e-12)


class Grid:
    """States of both bands on a square k grid, and their thermal weights."""

    def __init__(self, radius, mu):
        self.R = radius
        self.dk = np.sqrt(2 * m_h * CUT) / HBAR / radius
        line = np.arange(-radius, radius + 1)
        gx, gy = [a.ravel() for a in np.meshgrid(line, line, indexing="ij")]
        nx, ny, band, en, vx, partner = [], [], [], [], [], []
        start = 0
        for b, mass in enumerate((m_e, m_h)):
            kin = (HBAR * self.dk)**2 * (gx**2 + gy**2) / (2 * mass)
            keep = kin <= CUT * (1 + 1e-12)
            size = keep.sum()
            nx.append(gx[keep])
            ny.append(gy[keep])
            band.append(np.full(size, b))
            en.append(kin[keep] if b == 0 else overlap - kin[keep])
            vx.append((1 - 2*b) * HBAR * self.dk * gx[keep] / mass)
            partner.append(start + np.arange(size)[::-1])
            start += size
        self.nx, self.ny, self.band, self.en, self.vx, self.partner = [
            np.concatenate(a) for a in (nx, ny, band, en, vx, partner)]
        self.mu = mu
        self.u = 0.5 / np.cosh((self.en - mu) / (2 * kT))
        self.w = self.u**2 / kT
        self.measure = SPIN * (self.dk / (2 * np.pi))**2
        self.px = HBAR * self.dk * self.nx
        self.qtf = 2*np.pi*COUL/kappa * self.measure * self.w.sum()
        self.b = np.sqrt(self.w) * self.vx
        self.low = np.where(np.arange(start) < self.partner)[0]
        self.b_odd = np.sqrt(2) * self.b[self.low]

    def odd(self, M):
        """Restrict an inversion-symmetric matrix to functions odd in k."""
        p = self.partner
        assert np.abs(M - M[np.ix_(p, p)]).max() < 1e-9 * np.abs(M).max()
        return M[np.ix_(self.low, self.low)] - M[np.ix_(self.low, p[self.low])]


def collisions(g, width, cross=True, screen=1.0):
    """Collision matrix divided by sqrt(w) on both sides; entries in 1/ps."""
    size, pad = len(g.en), 3 * g.R + 1
    table = np.full((2, 2*pad + 1, 2*pad + 1), -1)
    table[g.band, g.nx + pad, g.ny + pad] = np.arange(size)
    L = np.zeros((size, size))
    const = (2*np.pi/HBAR * SPIN / kT * (g.dk/(2*np.pi))**4
             / (width * np.sqrt(2*np.pi)))
    for qx in range(-2*g.R, 2*g.R + 1):
        for qy in range(-2*g.R, 2*g.R + 1):
            if qx == 0 and qy == 0:
                continue
            up = table[g.band, g.nx + qx + pad, g.ny + qy + pad]
            down = table[g.band, g.nx - qx + pad, g.ny - qy + pad]
            i1, i2 = np.where(up >= 0)[0], np.where(down >= 0)[0]
            if len(i1) == 0:
                continue
            i3, i4 = up[i1], down[i2]
            pot = 2*np.pi*COUL/kappa / (g.dk*np.hypot(qx, qy) + screen*g.qtf)
            W = (g.en[i3] - g.en[i1])[:, None] + (g.en[i4] - g.en[i2])[None, :]
            W = np.exp(-0.5 * (W / width)**2)
            W *= (const * pot**2 * g.u[i1] * g.u[i3])[:, None]
            W *= (g.u[i2] * g.u[i4])[None, :]
            if not cross:
                W *= g.band[i1][:, None] == g.band[i2][None, :]
            total = W.sum(axis=1)
            L[i1, i1] += total
            L[i1, i3] -= total
            L[np.ix_(i1, i2)] += W
            L[np.ix_(i1, i4)] -= W
    root = np.sqrt(g.w)
    M = L / root[:, None] / root[None, :]
    assert np.abs(M - M.T).max() < 1e-9 * np.abs(M).max()
    return 0.5 * (M + M.T)


def steady(g, M_odd):
    """Number of odd null vectors, slowest other rate, and X without them."""
    lam, vec = np.linalg.eigh(M_odd)
    assert lam[0] > -1e-9 * lam[-1]
    null = lam < 1e-9 * lam[-1]
    amp = vec.T @ g.b_odd
    return (null.sum(), lam[~null][0],
            g.measure * np.sum(amp[~null]**2 / lam[~null]))


def with_loss(g, M_odd, gamma):
    y = np.linalg.solve(M_odd + gamma * np.eye(len(M_odd)), g.b_odd)
    return g.measure * g.b_odd @ y


def evolve(g, M_odd, steps=200, dt=1.0):
    """Switch on a unit force; return the last X(t) and its last slope."""
    prop = np.linalg.inv(np.eye(len(M_odd)) + dt * M_odd)
    y = np.zeros(len(M_odd))
    for _ in range(steps):
        old = y
        y = prop @ (y + dt * g.b_odd)
    return g.measure*g.b_odd @ y, g.measure*g.b_odd @ (y - old)/dt


mu0, mu1 = find_mu(0.0), find_mu(0.2)
n0 = densities(mu0)[0]
ne1, nh1 = densities(mu1)
fine, comp, dope = Grid(13, mu0), Grid(10, mu0), Grid(10, mu1)

# momentum-velocity overlap summed on the grid, against the densities
over0 = comp.measure * np.sum(comp.w * comp.px * comp.vx)
over1 = dope.measure * np.sum(dope.w * dope.px * dope.vx)
assert abs(over0) < 1e-3 * n0
assert abs(over1 - (ne1 - nh1)) < 1e-3 * (ne1 + nh1)

# compensated well
full_f = collisions(fine, 0.4 * kT)
odd_f = fine.odd(full_f)
null_f, gap_f, X0 = steady(fine, odd_f)
full_c = collisions(comp, 0.5 * kT)
odd_c = comp.odd(full_c)
null_c, gap_c, Xc = steady(comp, odd_c)
drift = np.sqrt(comp.w) * comp.px
assert np.abs(full_c @ drift).max() < 1e-9*np.abs(full_c).max()*np.abs(drift).max()
assert null_f == 2 and null_c == 2      # only the two momentum components
grid_change = Xc / X0 - 1
assert abs(grid_change) < 0.15          # coarser grid and wider Gaussian
X_late, slope_late = evolve(comp, odd_c)
assert abs(X_late / Xc - 1) < 0.01
# lower bound from a rigid drift of the electrons against the holes
trial = np.sqrt(fine.w) * fine.px * (fine.band == 0)
friction = fine.measure * trial @ full_f @ trial
X_bound = n0**2 / friction
assert X_bound <= X0 * 1.001

# uncompensated well: unsolvable, current grows without limit
odd_d = dope.odd(collisions(dope, 0.5 * kT))
null_d, gap_d, X_rest = steady(dope, odd_d)
assert null_d == 2
D = (ne1 - nh1)**2 / (ne1*m_e + nh1*m_h)
best = np.linalg.lstsq(odd_d, dope.b_odd, rcond=1e-9)[0]
resid = np.sum((odd_d @ best - dope.b_odd)**2) / np.sum(dope.b_odd**2)
resid_formula = D / (ne1/m_e + nh1/m_h)
assert abs(resid / resid_formula - 1) < 0.01
slope_d = evolve(dope, odd_d)[1]
assert abs(slope_d / D - 1) < 0.01
D_loss = 1e-5 * with_loss(dope, odd_d, 1e-5)
assert abs(D_loss / D - 1) < 0.01

# compensated, but electrons and holes do not collide with each other
intra = comp.odd(collisions(comp, 0.5 * kT, cross=False))
null_i = steady(comp, intra)[0]
D_apart = n0/m_e + n0/m_h
D_apart_num = 1e-5 * with_loss(comp, intra, 1e-5)
assert null_i == 4
assert abs(D_apart_num / D_apart - 1) < 0.01

# neglected effects
exchange = steady(comp, odd_c - 0.5 * intra)[2] / Xc - 1
weak = comp.odd(collisions(comp, 0.5 * kT, screen=0.5))
screening = steady(comp, weak)[2] / Xc - 1


def energy(temperature):
    t = KB * temperature
    x = (fine.en - find_mu(0.0, t)) / t
    filled = np.where(fine.band == 0, expit(-x), -expit(x))
    return fine.measure * np.sum(fine.en * filled)


heat_cap = (energy(T + 1) - energy(T - 1)) / 2
field = 1e3 / 1e7                       # 1 V/cm in meV/nm per charge
heat_time = heat_cap / (X0 * field**2)  # ps per kelvin
k_cut = np.sqrt(2 * m_h * CUT) / HBAR
umklapp = 4 * k_cut / (2 * np.pi / lattice)
assert umklapp < 1

print("Warped pockets, model units: n_e, n_h = %.6f, %.6f" % tuple(warp_n))
print("Warped pockets: largest error of overlap tensor = %.1e" % warp_err)
print("Temperature = %.0f K, kT = %.3f meV" % (T, kT))
print("Masses m_e, m_h = %.2f, %.2f free-electron masses" % (m_e/M0, m_h/M0))
print("Band overlap = %.0f meV, dielectric constant = %.0f" % (overlap, kappa))
print("Lattice constant = %.1f nm" % lattice)
print("-- compensated well --")
print("Chemical potential above electron band edge = %.3f meV" % mu0)
print("n_e = n_h = %.3e cm^-2" % (n0 * 1e14))
print("Screening wavenumber = %.3f nm^-1" % fine.qtf)
print("Grid overlap <hbar k|v>/n = %.1e" % (over0 / n0))
print("Odd null vectors of L = %d" % null_f)
print("Slowest other odd rate = %.3f ps^-1" % gap_f)
print("Sheet conductance = %.3f mS" % (X0 * SIEMENS * 1e3))
print("Sheet resistance = %.1f ohm" % (1 / (X0 * SIEMENS)))
print("Mobility sum sigma/(e n) = %.0f cm^2/(V s)" % (X0 / n0 * MOB))
print("Rigid-drift lower bound / conductance = %.4f" % (X_bound / X0))
print("Current at 200 ps / steady current (coarse grid) = %.5f" % (X_late / Xc))
print("-- well with 20 percent relative imbalance --")
print("n_e, n_h = %.3e, %.3e cm^-2" % (ne1 * 1e14, nh1 * 1e14))
print("Grid overlap/(n_e - n_h) = %.5f" % (over1 / (ne1 - nh1)))
print("Unbalanced part of squared drive: solver = %.5f" % resid)
print("Unbalanced part of squared drive: formula = %.5f" % resid_formula)
print("Growth of conductance, formula D = %.4f mS/ps" % (D * SIEMENS * 1e3))
print("Growth of conductance, at 200 ps = %.4f mS/ps" % (slope_d * SIEMENS * 1e3))
print("gamma*sigma at gamma = 1e-5 ps^-1: %.4f mS/ps" % (D_loss * SIEMENS * 1e3))
print("-- conductance with momentum loss (coarse grid) --")
for gamma in (1.0, 0.3, 0.1, 0.01, 0.001):
    print("gamma = %.3f ps^-1: compensated %.3f mS, imbalanced %.3f mS" % (
        gamma, with_loss(comp, odd_c, gamma) * SIEMENS * 1e3,
        with_loss(dope, odd_d, gamma) * SIEMENS * 1e3))
print("Coarse-grid compensated, no loss = %.3f mS" % (Xc * SIEMENS * 1e3))
print("-- compensated, no electron-hole collisions --")
print("Odd null vectors = %d" % null_i)
print("gamma*sigma, solver = %.3f mS/ps" % (D_apart_num * SIEMENS * 1e3))
print("gamma*sigma, formula = %.3f mS/ps" % (D_apart * SIEMENS * 1e3))
print("-- size of neglected effects, compensated well --")
print("Coarser grid and wider Gaussian: %+.1f percent" % (100 * grid_change))
print("Intraband collisions halved (exchange): %+.1f percent" % (100 * exchange))
print("Screening wavenumber halved: %+.1f percent" % (100 * screening))
print("Momentum loss 0.3 ps^-1: %+.1f percent" % (
    100 * (with_loss(comp, odd_c, 0.3) / Xc - 1)))
print("Joule heating at 1 V/cm, no sink, n_e = n_h growing with T: %.2f ns per K" % (heat_time * 1e-3))
print("Largest momentum mismatch / reciprocal vector = %.3f" % umklapp)
print("tests ok")
```

Printed output:

```
Warped pockets, model units: n_e, n_h = 2.850059, 3.327013
Warped pockets: largest error of overlap tensor = 4.4e-16
Temperature = 100 K, kT = 8.617 meV
Masses m_e, m_h = 0.05, 0.10 free-electron masses
Band overlap = 10 meV, dielectric constant = 12
Lattice constant = 0.6 nm
-- compensated well --
Chemical potential above electron band edge = 9.772 meV
n_e = n_h = 2.543e+11 cm^-2
Screening wavenumber = 0.279 nm^-1
Grid overlap <hbar k|v>/n = 2.9e-05
Odd null vectors of L = 2
Slowest other odd rate = 2.021 ps^-1
Sheet conductance = 0.896 mS
Sheet resistance = 1116.5 ohm
Mobility sum sigma/(e n) = 21981 cm^2/(V s)
Rigid-drift lower bound / conductance = 0.9844
Current at 200 ps / steady current (coarse grid) = 1.00000
-- well with 20 percent relative imbalance --
n_e, n_h = 3.000e+11, 2.000e+11 cm^-2
Grid overlap/(n_e - n_h) = 1.00023
Unbalanced part of squared drive: solver = 0.03573
Unbalanced part of squared drive: formula = 0.03571
Growth of conductance, formula D = 0.0805 mS/ps
Growth of conductance, at 200 ps = 0.0806 mS/ps
gamma*sigma at gamma = 1e-5 ps^-1: 0.0806 mS/ps
-- conductance with momentum loss (coarse grid) --
gamma = 1.000 ps^-1: compensated 0.632 mS, imbalanced 0.737 mS
gamma = 0.300 ps^-1: compensated 0.798 mS, imbalanced 1.104 mS
gamma = 0.100 ps^-1: compensated 0.863 mS, imbalanced 1.712 mS
gamma = 0.010 ps^-1: compensated 0.895 mS, imbalanced 8.998 mS
gamma = 0.001 ps^-1: compensated 0.899 mS, imbalanced 81.498 mS
Coarse-grid compensated, no loss = 0.899 mS
-- compensated, no electron-hole collisions --
Odd null vectors = 4
gamma*sigma, solver = 2.150 mS/ps
gamma*sigma, formula = 2.150 mS/ps
-- size of neglected effects, compensated well --
Coarser grid and wider Gaussian: +0.4 percent
Intraband collisions halved (exchange): +0.3 percent
Screening wavenumber halved: -50.8 percent
Momentum loss 0.3 ps^-1: -11.3 percent
Joule heating at 1 V/cm, no sink, n_e = n_h growing with T: 12.88 ns per K
Largest momentum mismatch / reciprocal vector = 0.207
tests ok
```
